# Saturation time of a sealed precursor dose: a numerical check

```python
"""
Self-limiting adsorption from a sealed dose, compared with held pressure.

Result under test: with r molecules per site in a sealed chamber, the time
to coverage c is
    t_sealed = tau * r/(r-1) * ln((r-c)/(r*(1-c))),
whereas at held precursor pressure p0 it is t_held = tau * ln(1/(1-c)).
For r = 1.2 and c = 0.99 the ratio is about 3.7.

Symbols: tau = site_density*sqrt(2 pi m k T)/(s0*p0), s0 = sticking
probability on the empty surface, m = molecular mass, T = temperature.
Model: one site per molecule, irreversible, first order in empty sites,
well-mixed gas, inert by-products.
"""
import numpy as np
from scipy.constants import k as k_B, atomic_mass, torr
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import jnp_zeros

# Inputs: the dose and target, then rough values for TiCl4 dosing
r = 1.2
target = 0.99
temperature = 473.0
site_density = 1.5e18
sticking = 1.0e-3
diameter = 0.6e-9
hcl_per_molecule = 1.5
chamber_radius = 0.150
chamber_height = 0.040
fill_time = 0.1
mass = (47.867 + 4 * 35.45) * atomic_mass
mass_hcl = (1.008 + 35.45) * atomic_mass

volume = np.pi * chamber_radius**2 * chamber_height
area = 2 * np.pi * chamber_radius * (chamber_radius + chamber_height)
sites = site_density * area
molecules = r * sites
p0 = molecules * k_B * temperature / volume


def held_time(c):
    """Time in units of tau at held pressure."""
    return -np.log(1 - c)


def sealed_time(ratio, c):
    """Time in units of tau for a sealed dose."""
    return ratio / (ratio - 1) * np.log((ratio - c) / (ratio * (1 - c)))


def slowdown(ratio, c):
    return sealed_time(ratio, c) / held_time(c)


def time_by_quadrature(ratio, open_start, open_end, order=1):
    """Integrate d(open)/(open**order * pressure) over log(open)."""
    def integrand(w):
        u = np.exp(w)
        return u**(1 - order) / (1 - (1 - u) / ratio)
    return quad(integrand, np.log(open_end), np.log(open_start),
                epsabs=1e-11, epsrel=1e-11, limit=200)[0]


# Closed form against quadrature, including other doses and targets
for ratio in (1.05, 1.2, 2.0, 5.0):
    for c in (0.5, 0.9, 0.99, 0.999):
        numeric = time_by_quadrature(ratio, 1.0, 1 - c)
        assert np.isclose(sealed_time(ratio, c), numeric, rtol=1e-8)
equal_dose = time_by_quadrature(1.0, 1.0, 1 - target)
assert np.isclose(equal_dose, target / (1 - target), rtol=1e-8)

# Late slowing, from the last stretch of the integral
late_factor = time_by_quadrature(r, 1e-6, 1e-7) / np.log(10)
assert np.isclose(late_factor, r / (r - 1), rtol=1e-4)

# Random hits on individual sites with a finite stock of molecules
rng = np.random.default_rng(7)
n = 400000
hits = rng.integers(0, n, 6 * n)
first_hits = np.unique(hits, return_index=True)[1]
is_new = np.zeros(hits.size, dtype=int)
is_new[first_hits] = 1
adsorbed = np.cumsum(is_new)
gas_fraction = 1 - (adsorbed - is_new) / (r * n)
waits = rng.exponential(size=hits.size) / n
last = np.searchsorted(adsorbed, int(round(target * n)))
mc_held = waits[:last + 1].sum()
mc_sealed = (waits[:last + 1] / gas_fraction[:last + 1]).sum()
assert np.isclose(mc_held, held_time(target), rtol=0.02)
assert np.isclose(mc_sealed, sealed_time(r, target), rtol=0.02)

# Wall flux and mean speed from the Maxwell distribution
sigma = np.sqrt(k_B * temperature / mass)
half_flux = quad(lambda x: x * np.exp(-x * x / 2), 0, 12)[0]
flux_numeric = (p0 / (k_B * temperature) * sigma * half_flux
                / np.sqrt(2 * np.pi))
flux0 = p0 / np.sqrt(2 * np.pi * mass * k_B * temperature)
assert np.isclose(flux0, flux_numeric, rtol=1e-8)
speed = np.sqrt(8 * k_B * temperature / (np.pi * mass))
speed_numeric = sigma * np.sqrt(2 / np.pi) * quad(
    lambda x: x**3 * np.exp(-x * x / 2), 0, 12)[0]
assert np.isclose(speed, speed_numeric, rtol=1e-8)
tau = site_density / (sticking * flux0)
t_held = tau * held_time(target)
t_sealed = tau * sealed_time(r, target)


def chamber_run(s0, temp, held):
    """Molecule balance in SI units: time and exposure at the target."""
    start_pressure = molecules * k_B * temp / volume

    def rates(t, y):
        left = molecules - y[0] * sites
        pressure = start_pressure if held else left * k_B * temp / volume
        flux = pressure / np.sqrt(2 * np.pi * mass * k_B * temp)
        return [s0 * flux * (1 - y[0]) / site_density, pressure]

    def reached(t, y):
        return y[0] - target
    reached.terminal = True
    run = solve_ivp(rates, (0, 1e4), [0.0, 0.0], events=reached,
                    rtol=1e-9, atol=1e-11)
    return run.t_events[0][0], run.y_events[0][0][1]


run_held, exposure_held = chamber_run(sticking, temperature, True)
run_sealed, exposure_sealed = chamber_run(sticking, temperature, False)
assert np.isclose(run_held, t_held, rtol=1e-5)
assert np.isclose(run_sealed, t_sealed, rtol=1e-5)
assert np.isclose(exposure_held, exposure_sealed, rtol=1e-5)
mean_pressure = exposure_sealed / run_sealed
assert np.isclose(p0 / mean_pressure, slowdown(r, target), rtol=1e-5)
for s0, temp in ((1e-2, 400.0), (2e-4, 600.0)):
    other = chamber_run(s0, temp, False)[0] / chamber_run(s0, temp, True)[0]
    assert np.isclose(other, slowdown(r, target), rtol=1e-5)
assert abs(slowdown(r, target) - 3.7) < 0.05


# Neglected effects, with time in units of tau
def perturbed_time(rates, start):
    def reached(x, y):
        return y[0] - target
    reached.terminal = True
    run = solve_ivp(rates, (0, 500), start, events=reached,
                    rtol=1e-9, atol=1e-12)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


speed_ratio = np.sqrt(mass / mass_hcl)


def blocking_rates(relative_sticking):
    def rates(x, y):
        empty = 1 - y[0] - y[1]
        hcl = (hcl_per_molecule * y[0] - y[1]) / r
        return [empty * (1 - y[0] / r),
                empty * relative_sticking * speed_ratio * hcl]
    return rates


def final_blocked_coverage(relative_sticking):
    run = solve_ivp(blocking_rates(relative_sticking), (0, 300),
                    [0.0, 0.0], rtol=1e-9, atol=1e-12)
    return run.y[0, -1]


assumed_blocking = 1e-3
t_blocking = tau * perturbed_time(blocking_rates(assumed_blocking),
                                  [0.0, 0.0])
critical_blocking = brentq(
    lambda e: final_blocked_coverage(e) - target, 1e-4, 2e-2, xtol=1e-8)
blocking_estimate = (1 - target) / (
    speed_ratio * hcl_per_molecule
    * (r * np.log(r / (r - target)) - target))
assert np.isclose(critical_blocking, blocking_estimate, rtol=0.02)


def desorption_rates(kappa):
    return lambda x, y: [(1 - y[0]) * (1 - y[0] / r) - kappa * y[0]]


critical_kappa = (1 - target) * (1 - target / r) / target
for factor, sign in ((0.98, 1), (1.02, -1)):
    run = solve_ivp(desorption_rates(factor * critical_kappa), (0, 300),
                    [0.0], rtol=1e-9, atol=1e-12)
    assert sign * (run.y[0, -1] - target) > 0
t_desorption = tau * perturbed_time(
    desorption_rates(0.1 * critical_kappa), [0.0])

pair_held = quad(lambda u: u**-2, 1 - target, 1)[0]
pair_sealed = time_by_quadrature(r, 1.0, 1 - target, order=2)

fill = fill_time / tau
t_filling = tau * perturbed_time(
    lambda x, y: [(1 - y[0]) * (min(x / fill, 1.0) - y[0] / r)], [0.0])
assert 0 < t_filling - t_sealed < fill_time

# Mixing: hard-sphere free path and elementary diffusion estimate
v1 = rng.normal(size=(200000, 3))
v2 = rng.normal(size=(200000, 3))
relative = (np.linalg.norm(v1 - v2, axis=1).mean()
            / np.linalg.norm(v1, axis=1).mean())
assert np.isclose(relative, np.sqrt(2), rtol=0.01)
free_path = k_B * temperature / (np.sqrt(2) * np.pi * diameter**2 * p0)
diffusion = free_path * speed / 3
density_drop = sticking * speed * chamber_height / (16 * diffusion)
wall_number = sticking * speed * chamber_height / (8 * diffusion)
z = brentq(lambda q: q * np.tan(q) - wall_number, 1e-8, 1.5)
assert np.isclose(1 / np.cos(z) - 1, density_drop, rtol=0.02)
mixing_time = chamber_radius**2 / (jnp_zeros(1, 1)[0]**2 * diffusion)

mtorr = 1e-3 * torr
t90 = sealed_time(r, 0.9)
print(f"molecules per site r: {r:.1f}")
print(f"target coverage: {target:.2f}")
print(f"temperature: {temperature:.0f} K")
print(f"site density: {site_density * 1e-18:.1f} nm^-2")
print(f"sticking on empty surface: {sticking:.4f}")
print(f"molecular mass: {mass / atomic_mass:.2f} u")
print(f"chamber width: {2e3 * chamber_radius:.0f} mm")
print(f"chamber height: {1e3 * chamber_height:.0f} mm")
print(f"chamber volume: {1e3 * volume:.3f} L")
print(f"adsorbing area: {area:.4f} m^2")
print(f"number of sites: {sites:.4e}")
print(f"number of molecules: {molecules:.4e}")
print(f"initial pressure p0: {p0 / mtorr:.3f} mTorr")
print(f"initial wall flux: {flux0:.4e} m^-2 s^-1")
print(f"time constant tau: {tau:.4f} s")
print(f"held time / tau: {held_time(target):.4f}")
print(f"sealed prefactor r/(r-1): {r / (r - 1):.4f}")
print(f"sealed logarithm: {sealed_time(r, target) * (r - 1) / r:.4f}")
print(f"sealed time / tau: {sealed_time(r, target):.4f}")
print(f"RATIO sealed/held: {slowdown(r, target):.4f}")
print(f"held time: {t_held:.3f} s")
print(f"sealed time: {t_sealed:.3f} s")
print(f"random-hit held time / tau: {mc_held:.3f}")
print(f"random-hit sealed time / tau: {mc_sealed:.3f}")
print(f"random-hit ratio: {mc_sealed / mc_held:.3f}")
print(f"exposure, both cases: {exposure_sealed / mtorr:.3f} mTorr s")
print(f"mean sealed pressure / p0: {mean_pressure / p0:.4f}")
print(f"final precursor pressure / p0: {1 - target / r:.4f}")
print(f"final HCl pressure / p0: {hcl_per_molecule * target / r:.4f}")
print(f"sealed time to 0.90 / tau: {t90:.4f}")
print(f"share of time from 0.90 to 0.99: "
      f"{1 - t90 / sealed_time(r, target):.3f}")
for c in (0.9, 0.999, 0.999999):
    print(f"ratio at coverage {c}: {slowdown(r, c):.3f}")
print(f"late slowing by quadrature: {late_factor:.4f}")
print(f"ratio at r = 1: {equal_dose / held_time(target):.2f}")
for ratio in (1.5, 2.0, 5.0):
    print(f"ratio at r = {ratio}: {slowdown(ratio, target):.3f}")
print(f"ratio, 5% more sites: {slowdown(r / 1.05, target):.3f}")
print(f"ratio, 5% fewer sites: {slowdown(r / 0.95, target):.3f}")
print(f"HCl released per molecule: {hcl_per_molecule:.1f}")
print(f"assumed HCl relative sticking: {assumed_blocking:.4f}")
print(f"sealed time with HCl blocking: {t_blocking:.3f} s")
print(f"critical HCl relative sticking: {critical_blocking:.5f}")
print(f"critical desorption rate: {critical_kappa / tau:.5f} s^-1")
print(f"sealed time at 1/10 of that rate: {t_desorption:.3f} s")
print(f"two-place law, held time: {tau * pair_held:.2f} s")
print(f"two-place law, sealed time: {tau * pair_sealed:.2f} s")
print(f"two-place law, ratio: {pair_sealed / pair_held:.3f}")
print(f"filling time: {fill_time:.2f} s")
print(f"delay from filling: {t_filling - t_sealed:.4f} s")
print(f"molecular diameter: {diameter * 1e9:.1f} nm")
print(f"mean speed: {speed:.1f} m/s")
print(f"mean free path: {free_path * 1e3:.2f} mm")
print(f"diffusion coefficient: {diffusion:.3f} m^2/s")
print(f"relative density drop to plates: {density_drop:.5f}")
print(f"sideways mixing time: {mixing_time:.4f} s")
print("no test failed")
```

Output:

```
molecules per site r: 1.2
target coverage: 0.99
temperature: 473 K
site density: 1.5 nm^-2
sticking on empty surface: 0.0010
molecular mass: 189.67 u
chamber width: 300 mm
chamber height: 40 mm
chamber volume: 2.827 L
adsorbing area: 0.1791 m^2
number of sites: 2.6861e+17
number of molecules: 3.2233e+17
initial pressure p0: 5.584 mTorr
initial wall flux: 6.5489e+21 m^-2 s^-1
time constant tau: 0.2290 s
held time / tau: 4.6052
sealed prefactor r/(r-1): 6.0000
sealed logarithm: 2.8622
sealed time / tau: 17.1732
RATIO sealed/held: 3.7291
held time: 1.055 s
sealed time: 3.933 s
random-hit held time / tau: 4.587
random-hit sealed time / tau: 17.088
random-hit ratio: 3.725
exposure, both cases: 5.890 mTorr s
mean sealed pressure / p0: 0.2682
final precursor pressure / p0: 0.1750
final HCl pressure / p0: 1.2375
sealed time to 0.90 / tau: 5.4977
share of time from 0.90 to 0.99: 0.680
ratio at coverage 0.9: 2.388
ratio at coverage 0.999: 4.448
ratio at coverage 0.999999: 5.222
late slowing by quadrature: 6.0000
ratio at r = 1: 21.50
ratio at r = 1.5: 2.297
ratio at r = 2.0: 1.703
ratio at r = 5.0: 1.190
ratio, 5% more sites: 4.505
ratio, 5% fewer sites: 3.204
HCl released per molecule: 1.5
assumed HCl relative sticking: 0.0010
sealed time with HCl blocking: 4.451 s
critical HCl relative sticking: 0.00266
critical desorption rate: 0.00772 s^-1
sealed time at 1/10 of that rate: 4.045 s
two-place law, held time: 22.68 s
two-place law, sealed time: 116.39 s
two-place law, ratio: 5.133
filling time: 0.10 s
delay from filling: 0.0515 s
molecular diameter: 0.6 nm
mean speed: 229.8 m/s
mean free path: 5.48 mm
diffusion coefficient: 0.420 m^2/s
relative density drop to plates: 0.00137
sideways mixing time: 0.0158 s
no test failed
```
